**Hanle half-width and effective spin lifetime in n-type GaAs**

The program tests $T_s=\hbar/(|g|\mu_BB_h)$, where $B_h$ is the half-width at half maximum, $g$ the electron g-factor and $\mu_B$ the Bohr magneton. For 0.26 mT and $|g|=0.44$ it prints 99.40 ns, from both SI and Gaussian constants. It asserts that spin evolution under the diagonalized Hamiltonian, averaged over exponential ages, reproduces the half-width and the Lorentzian shape. Electron-hole rate equations integrated in time test the law $1/T_s=1/\tau_s+G/n$, with $\tau_s$ the spin relaxation time, $G$ the pair generation rate per volume and $n$ the electron density. Clebsch-Gordan coefficients confirm the 3:1 transition ratio, and matrix solutions confirm the tilt and modulation formulas. A radial finite-difference solution tests the diffusion formula for a Gaussian spot, and quadrature tests the thick-sample law. For the rough example layer, the output gives 106.1 ns after removing the pump contribution and, separately, 102.6 ns after correcting for spot diffusion. In a thick sample whose surface destroys no spin, the same half-width would mean 253 ns in the limit of negligible creation and detection depth. With the example's 1 µm absorption depth and diffusion constant of 8.1 cm²/s, it would mean about 213 ns.

## Numerical verification

```python
# Hanle effect in n-type GaAs: spins made along z precess about a transverse field B.
# Result under test: S_z(B) = S_z(0)/(1 + (Omega*T)^2), Omega = |g| mu_B B / hbar,
# so the half-width B_half gives the effective lifetime T = hbar/(|g| mu_B B_half),
# where 1/T = 1/tau_s + G/n (tau_s: spin relaxation time, G: pair generation rate
# per volume, n: electron density). Corrections for diffusion, tilt and helicity
# modulation are sized too. x denotes Omega*T throughout.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from sympy import Rational
from sympy.physics.quantum.cg import CG

hbar, e, m0, kB = const.hbar, const.e, const.m_e, const.k
muB = const.physical_constants["Bohr magneton"][0]

# ---------- main result ----------
g_abs, B_half = 0.44, 0.26e-3                  # g magnitude, half-width in tesla


def lifetime(g, B):
    return hbar / (g * muB * B)


T_eff = lifetime(g_abs, B_half)
omega_half = g_abs * muB * B_half / hbar

# Gaussian constants: charge in esu, mass in g, speed in cm/s, field in gauss
c_cgs = const.c * 100
e_esu = e * const.c * 10
m_cgs = m0 * 1000
T_gauss = 2 * m_cgs * c_cgs / (g_abs * e_esu * B_half * 1e4)
assert abs(T_gauss / T_eff - 1) < 1e-6


# Spin evolution from the Hamiltonian, averaged over exponential spin ages
def averaged_spin(B):
    sigma_x = np.array([[0, 1], [1, 0]], dtype=float)
    H = g_abs * muB * B * sigma_x / 2
    levels, vectors = np.linalg.eigh(H * T_eff / hbar)
    start = vectors.T @ np.array([1.0, 0.0])

    def weighted(t):
        psi = vectors @ (np.exp(-1j * levels * t) * start)
        return np.exp(-t) * (abs(psi[0])**2 - abs(psi[1])**2)
    return quad(weighted, 0, 40, limit=300)[0]


B_found = brentq(lambda B: averaged_spin(B) - 0.5 * averaged_spin(0.0),
                 0.05e-3, 1e-3)
assert abs(B_found / B_half - 1) < 1e-6
for ratio in (0.5, 2.0, 3.0):
    assert abs(averaged_spin(ratio * B_half) - 1 / (1 + ratio**2)) < 1e-7

# ---------- optical selection rule ----------
# One helicity lifts an orbital m=-1 valence state to the s-like band, spin kept.
half, three_half = Rational(1, 2), Rational(3, 2)
heavy = float(CG(1, -1, half, -half, three_half, -three_half).doit()**2)
light = float(CG(1, -1, half, half, three_half, -half).doit()**2)
S_initial = 0.5 * (heavy - light) / (heavy + light)
assert abs(heavy / light - 3) < 1e-12
assert abs(S_initial - 0.25) < 1e-12


# ---------- pump law from electron-hole rate equations ----------
# Time unit tau_s, density unit n0; recombination rate is R*n*p.
def rate_equation_spin(pump, omega, R=100.0):
    def rhs(t, y):
        p, sy, sz = y
        loss = 1 + R * p
        return [pump - R * (1 + p) * p,
                -omega * sz - loss * sy,
                pump * S_initial + omega * sy - loss * sz]
    sol = solve_ivp(rhs, (0, 25), [0, 0, 0], method="LSODA",
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    p, sy, sz = sol.y[:, -1]
    return sz / (1 + p)


# Tolerances allow for the small photocarrier density (about 0.5 % of n0 here)
pump_test = 0.5
T_test = 1 / (1 + pump_test)
S_zero = rate_equation_spin(pump_test, 0.0)
assert abs(S_zero / (S_initial * pump_test * T_test) - 1) < 0.01
assert abs(rate_equation_spin(pump_test, 1 / T_test) / S_zero - 0.5) < 0.005


# ---------- tilt and helicity modulation ----------
# The modulated signal is the part detected in phase with the pump.
def bloch_z(x, tilt=0.0, w=0.0):
    ox, oz = x * np.cos(tilt), x * np.sin(tilt)
    cross = np.array([[0, -oz, 0], [oz, 0, -ox], [0, ox, 0]])
    matrix = (1 - 1j * w) * np.eye(3) - cross
    return np.linalg.solve(matrix, np.array([0, 0, 1.0]))[2].real


def half_point(signal, upper=5.0):
    return brentq(lambda x: signal(x) - 0.5 * signal(0.0), 0.1, upper)


tilt = np.radians(2.0)
x_tilt = half_point(lambda x: bloch_z(x, tilt=tilt))
assert abs(x_tilt - 1 / np.sqrt(np.cos(2 * tilt))) < 1e-9
big_tilt = np.radians(20.0)
assert abs(half_point(lambda x: bloch_z(x, tilt=big_tilt))
           - 1 / np.sqrt(np.cos(2 * big_tilt))) < 1e-9


def modulated(x, w):
    return ((1 - 1j * w) / ((1 - 1j * w)**2 + x**2)).real


assert abs(modulated(1.3, 0.4) - bloch_z(1.3, w=0.4)) < 1e-12
f_mod = 50e3
w_mod = 2 * np.pi * f_mod * T_eff
x_mod = half_point(lambda x: modulated(x, w_mod))

# ---------- rough typical n-GaAs layer ----------
n = 2e22                  # electrons per m^3
mobility = 0.3            # m^2/(V s)
temperature = 5.0         # K
mass = 0.067 * m0
eps_r = 12.9
thickness = 1e-6          # m
absorption = 1e6          # 1/m
intensity = 0.5e4         # W/m^2 entering the layer
photon = 1.55 * e         # J
tau_rec = 1e-9            # s
sigma_spot = 50e-6        # m, standard deviation of Gaussian spot
nuclear_full = 5.0        # T, rough field of fully polarized nuclei

G = intensity * (1 - np.exp(-absorption * thickness)) / (photon * thickness)
tau_pump = n / G
tau_s = 1 / (1 / T_eff - 1 / tau_pump)
S_peak = S_initial * T_eff / tau_pump
photo_fraction = G * tau_rec / n
assert photo_fraction < 0.01

# Diffusion constant from the Einstein relation with Fermi statistics
kT = kB * temperature
E_F = hbar**2 * (3 * np.pi**2 * n)**(2 / 3) / (2 * mass)
prefactor = (2 * mass * kT / hbar**2)**1.5 / (2 * np.pi**2)


def density(eta):
    return prefactor * quad(lambda y: np.sqrt(y) / (1 + np.exp(y - eta)),
                            0, eta + 40, points=[eta], limit=200)[0]


def density_slope(eta):
    return prefactor * quad(
        lambda y: np.sqrt(y) / (4 * np.cosh((y - eta) / 2)**2),
        0, eta + 40, points=[eta], limit=200)[0]


eta = brentq(lambda z: density(z) / n - 1, 1, 30)
D = mobility * kT / e * n / density_slope(eta)
D_cold = mobility * 2 * E_F / (3 * e)
assert abs(D / D_cold - 1) < 0.03


# ---------- spin diffusion out of the spot ----------
def spot_signal(x, a):
    return quad(lambda v: np.exp(-v) * (1 / (1 + 1j * x + a * v)).real,
                0, 50, limit=200)[0]


def spot_grid(x, a, cells=1500, radius=8.0):
    # radial finite volumes, length unit = spot standard deviation
    h = radius / cells
    r = (np.arange(cells) + 0.5) * h
    edge = np.arange(cells + 1) * h
    inner, outer = a * edge[:-1] / (r * h**2), a * edge[1:] / (r * h**2)
    outer[-1] = 0.0
    band = np.zeros((3, cells), dtype=complex)
    band[0, 1:] = -outer[:-1]
    band[1] = 1 + 1j * x + inner + outer
    band[2, :-1] = -inner[1:]
    profile = np.exp(-r**2 / 2)
    s = solve_banded((1, 1), band, profile.astype(complex))
    return 2 * h * np.sum(r * profile * s.real)


for x_try, a_try in ((0.0, 0.3), (1.0, 0.3), (1.0, 0.03), (2.0, 1.0)):
    assert abs(spot_grid(x_try, a_try) - spot_signal(x_try, a_try)) < 1e-4


def spot_mismatch(T):
    a = D * T / sigma_spot**2
    return spot_signal(omega_half * T, a) - 0.5 * spot_signal(0.0, a)


T_spot = brentq(spot_mismatch, 0.8 * T_eff, 2 * T_eff)
assert T_spot > T_eff
L_spin = np.sqrt(D * T_eff)
assert thickness < 0.3 * L_spin


# Thick sample, limit of negligible creation and detection depth, no spin loss at
# the surface: return probability to the surface falls as 1/sqrt(t), t = u^2
def thick_signal(x):
    return quad(lambda u: 2 / np.sqrt(np.pi) * np.exp(-u**2)
                * np.cos(x * u**2), 0, 7, limit=300)[0]


x_thick = half_point(thick_signal)
assert abs(x_thick - np.sqrt(3 + 2 * np.sqrt(3))) < 1e-7
assert abs(thick_signal(1.7) - ((1 + 1.7j)**-0.5).real) < 1e-8

# ---------- other neglected effects ----------
tau_p = mass * mobility / e
bohr_donor = const.physical_constants["Bohr radius"][0] * eps_r * m0 / mass
mott = n**(1 / 3) * bohr_donor
zeeman = g_abs * muB * B_half

# ---------- output ----------
print(f"Half-width at half maximum: {B_half*1e3:.2f} mT")
print(f"g-factor magnitude: {g_abs:.2f}")
print(f"Half-width in Gaussian units: {B_half*1e4:.2f} G")
print(f"Electron charge: {e_esu:.4e} esu")
print(f"Electron mass: {m_cgs:.4e} g")
print(f"Speed of light: {c_cgs:.4e} cm/s")
print(f"Precession rate at half-width: {omega_half:.4e} rad/s")
print(f"Effective lifetime, SI constants: {T_eff*1e9:.2f} ns")
print(f"Effective lifetime, Gaussian constants: {T_gauss*1e9:.2f} ns")
print(f"Half-width found from spin evolution: {B_found*1e3:.4f} mT")
print(f"Lifetime if 0.26 mT were the full width: "
      f"{lifetime(g_abs, B_half/2)*1e9:.1f} ns")
for B_alt in (0.25e-3, 0.27e-3):
    print(f"Lifetime for half-width {B_alt*1e3:.2f} mT: "
          f"{lifetime(g_abs, B_alt)*1e9:.1f} ns")
for g_alt in (0.43, 0.45):
    print(f"Lifetime for g magnitude {g_alt:.2f}: "
          f"{lifetime(g_alt, B_half)*1e9:.1f} ns")
print(f"Heavy/light transition ratio: {heavy/light:.2f}")
print(f"Initial mean spin magnitude: {S_initial:.3f} (units of hbar)")
print(f"Rough layer: n = {n*1e-6:.1e} cm^-3, T = {temperature:.0f} K, "
      f"thickness = {thickness*1e6:.1f} um")
print(f"Rough mobility: {mobility*1e4:.0f} cm2/Vs; "
      f"mass ratio {mass/m0:.3f}; permittivity {eps_r:.1f}")
print(f"Rough absorption: {absorption/100:.1e} cm^-1; "
      f"photon {photon/e:.2f} eV; recombination {tau_rec*1e9:.1f} ns")
print(f"Pump intensity in layer: {intensity*1e-4:.2f} W/cm2")
print(f"Generation rate: {G*1e-6:.3e} cm^-3 s^-1")
print(f"Pump replacement time n/G: {tau_pump*1e9:.0f} ns")
print(f"Spin relaxation time without pump: {tau_s*1e9:.1f} ns")
print(f"Zero-field mean spin: {S_peak:.4f} (units of hbar)")
print(f"Photocarriers / donor electrons: {photo_fraction:.1e}")
print(f"Fermi energy: {E_F/e*1e3:.2f} meV; kT: {kT/e*1e3:.3f} meV")
print(f"Diffusion constant: {D*1e4:.2f} cm2/s "
      f"(zero-temperature form {D_cold*1e4:.2f})")
print(f"Spin diffusion length: {L_spin*1e6:.2f} um")
print(f"Spot standard deviation: {sigma_spot*1e6:.0f} um")
print(f"Spot parameter D*T/sigma^2: {D*T_eff/sigma_spot**2:.4f}")
print(f"Lifetime corrected for spot diffusion: {T_spot*1e9:.1f} ns")
print(f"Thick-sample half point Omega*T: {x_thick:.4f}")
print(f"Lifetime if thick-sample law held: {x_thick*T_eff*1e9:.0f} ns")
print(f"Tilt {np.degrees(tilt):.0f} deg, lifetime change: "
      f"{(x_tilt-1)*100:.3f} %")
print(f"Modulation {f_mod/1e3:.0f} kHz: omega*T = {w_mod:.4f}, "
      f"lifetime change {(x_mod-1)*100:.3f} %")
print(f"Momentum scattering time: {tau_p*1e12:.3f} ps")
print(f"Spin precession angle per scattering: {omega_half*tau_p:.1e} rad")
print(f"Orbital parameter mobility*B: {mobility*B_half:.1e}")
print(f"Zeeman energy / kT: {zeeman/kT:.1e}")
print(f"Donor radius: {bohr_donor*1e9:.1f} nm; "
      f"n^(1/3)*radius: {mott:.3f} (rough Mott value 0.25)")
print(f"Rough field of fully polarized nuclei: {nuclear_full:.0f} T")
print(f"Nuclear polarization giving one half-width: "
      f"{B_half/nuclear_full*100:.4f} %")
print("all good")
```

Printed output:

```
Half-width at half maximum: 0.26 mT
g-factor magnitude: 0.44
Half-width in Gaussian units: 2.60 G
Electron charge: 4.8032e-10 esu
Electron mass: 9.1094e-28 g
Speed of light: 2.9979e+10 cm/s
Precession rate at half-width: 1.0060e+07 rad/s
Effective lifetime, SI constants: 99.40 ns
Effective lifetime, Gaussian constants: 99.40 ns
Half-width found from spin evolution: 0.2600 mT
Lifetime if 0.26 mT were the full width: 198.8 ns
Lifetime for half-width 0.25 mT: 103.4 ns
Lifetime for half-width 0.27 mT: 95.7 ns
Lifetime for g magnitude 0.43: 101.7 ns
Lifetime for g magnitude 0.45: 97.2 ns
Heavy/light transition ratio: 3.00
Initial mean spin magnitude: 0.250 (units of hbar)
Rough layer: n = 2.0e+16 cm^-3, T = 5 K, thickness = 1.0 um
Rough mobility: 3000 cm2/Vs; mass ratio 0.067; permittivity 12.9
Rough absorption: 1.0e+04 cm^-1; photon 1.55 eV; recombination 1.0 ns
Pump intensity in layer: 0.50 W/cm2
Generation rate: 1.273e+22 cm^-3 s^-1
Pump replacement time n/G: 1571 ns
Spin relaxation time without pump: 106.1 ns
Zero-field mean spin: 0.0158 (units of hbar)
Photocarriers / donor electrons: 6.4e-04
Fermi energy: 4.01 meV; kT: 0.431 meV
Diffusion constant: 8.10 cm2/s (zero-temperature form 8.02)
Spin diffusion length: 8.97 um
Spot standard deviation: 50 um
Spot parameter D*T/sigma^2: 0.0322
Lifetime corrected for spot diffusion: 102.6 ns
Thick-sample half point Omega*T: 2.5425
Lifetime if thick-sample law held: 253 ns
Tilt 2 deg, lifetime change: 0.122 %
Modulation 50 kHz: omega*T = 0.0312, lifetime change 0.146 %
Momentum scattering time: 0.114 ps
Spin precession angle per scattering: 1.1e-06 rad
Orbital parameter mobility*B: 7.8e-05
Zeeman energy / kT: 1.5e-05
Donor radius: 10.2 nm; n^(1/3)*radius: 0.277 (rough Mott value 0.25)
Rough field of fully polarized nuclei: 5 T
Nuclear polarization giving one half-width: 0.0052 %
all good
```
